**Stable evaluation of the linear-parabolic oxide thickness**

The program compares $x=2Bs/(A+\sqrt{A^2+4Bs})$ with the usual root $x=(\sqrt{A^2+4Bs}-A)/2$, where $x$ is the oxide thickness, $A$ and $B$ are the linear-parabolic parameters, and $s$ is the offset time. Against 60-digit references on random data, it asserts that the new form has a relative error of at most $5u$, with $u$ the unit roundoff, apart from a small allowance for higher-order terms. It asserts in the same way that the usual root stays within $u(A/x+3)$, exceeds 0.3 of that bound in the worst case, and returns zero for sufficiently small $s$. Further assertions compare the rate law with a linear solution of the three flux equations, the closed form with direct integration, and the sensitivities with finite differences. The formula for growth in one time step is asserted to have an error of at most $6u$, with the same allowance. For a rough steam-oxidation example the output gives a thickness of 2.497 nm. In single precision a 1 ms step from 1 nm gives no growth with the usual root, an error of 0.24 % when $x_0$ is subtracted from the new form, and an error of $5.5\times10^{-8}$ with the increment formula. The output also shows that temperature, crystal face and a possible fast initial growth matter far more to the film predicted after 120 s than rounding does in a single evaluation of either form.

## Verification by program

```python
"""Thickness from the linear-parabolic oxidation law x^2 + A x = B s.

Result under test: x = 2 B s / (A + sqrt(A^2 + 4 B s)) has a relative rounding
error of at most 5u at every thickness, while the usual root
x = (sqrt(A^2 + 4 B s) - A)/2 has an error that grows like u A / x.
x  oxide thickness (nm)          A  linear-parabolic length (nm)
B  parabolic constant (nm^2/s)   s  offset time t + tau (s)
x0 starting thickness (nm)       tau = (x0^2 + A x0)/B (s)
u  unit roundoff: 2^-24 in single precision, 2^-53 in double precision
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy import constants

mp.mp.dps = 60
rng = np.random.default_rng(7)
ROUNDOFF = {np.float32: 2.0**-24, np.float64: 2.0**-53}


def usual_root(A, B, s):
    q2 = B * s + B * s
    return A.dtype.type(0.5) * (np.sqrt(A * A + (q2 + q2)) - A)


def new_root(A, B, s):
    q2 = B * s + B * s          # doubling is exact in binary arithmetic
    return q2 / (A + np.sqrt(A * A + (q2 + q2)))


def growth_step(A, B, x0, dt):
    return new_root(A + (x0 + x0), B, dt)


def to_mp(value):
    return value if isinstance(value, mp.mpf) else mp.mpf(float(value))


def reference_root(A, B, s):
    """Usual root in 60-digit arithmetic, where cancellation is harmless."""
    A, B, s = to_mp(A), to_mp(B), to_mp(s)
    return (mp.sqrt(A * A + 4 * B * s) - A) / 2


def reference_step(A, B, x0, dt):
    A, B, x0, dt = to_mp(A), to_mp(B), to_mp(x0), to_mp(dt)
    return reference_root(A, B, (x0 * x0 + A * x0) / B + dt) - x0


def relative_error(value, reference):
    return float(abs(to_mp(value) - reference) / abs(reference))


# Example: (111) silicon in steam near 800 C, rough values
A, B = np.float64(2000.0), np.float64(25.0)
x0, t = np.float64(1.0), np.float64(120.0)
temperature = 1073.15
tau = (x0 * x0 + A * x0) / B
s = t + tau
x = new_root(A, B, s)

# Rate law from the three steady fluxes, concentrations in units of C*
oxidant_ratio = 3e19 / 4.4e22          # C*/N, rough values for steam
D = B / (2 * oxidant_ratio)
resistance = A / (2 * D)
h, k = 1 / (0.1 * resistance), 1 / (0.9 * resistance)
for thickness in (2.5, 300.0, 4000.0):
    g = D / thickness
    outer, inner = np.linalg.solve([[h + g, -g], [-g, g + k]], [h, 0.0])
    assert np.isclose(k * inner * oxidant_ratio, B / (A + 2 * thickness),
                      rtol=1e-9)

# Closed form against direct integration of the rate law
for duration in (t, 1e5):
    path = solve_ivp(lambda time, y: B / (A + 2 * y), (0, duration), [x0],
                     method="DOP853", rtol=1e-11, atol=1e-12)
    assert np.isclose(path.y[0, -1], new_root(A, B, duration + tau), rtol=1e-8)
    if duration == t:
        x_integrated = path.y[0, -1]

# Sensitivity of the root to its data, by finite differences
eps = mp.mpf(10)**-25
for time in (1.0, 1e5, 1e8):
    r = reference_root(A, B, time)
    slope_s = mp.log(reference_root(A, B, to_mp(time) * (1 + eps)) / r) / eps
    slope_B = mp.log(reference_root(A, to_mp(B) * (1 + eps), time) / r) / eps
    slope_A = mp.log(reference_root(to_mp(A) * (1 + eps), B, time) / r) / eps
    assert abs(slope_s - (A + r) / (A + 2 * r)) < 1e-15
    assert abs(slope_B - (A + r) / (A + 2 * r)) < 1e-15
    assert abs(slope_A + A / (A + 2 * r)) < 1e-15
condition = float((A + x) / (A + 2 * x))

# Rounding-error bounds on random data over many decades of x/A
worst_new, worst_usual, worst_step = {}, {}, {}
for kind, lowest in ((np.float32, -9), (np.float64, -18)):
    u = ROUNDOFF[kind]
    new_errors, usual_ratios, step_errors = [], [], []
    for _ in range(4000):
        a = kind(10**rng.uniform(1, 4))
        b = kind(10**rng.uniform(0, 3))
        aim = float(a) * 10**rng.uniform(lowest, 3)
        time = kind((aim * aim + float(a) * aim) / float(b))
        r = reference_root(a, b, time)
        new_errors.append(relative_error(new_root(a, b, time), r) / u)
        bound = u * (float(a) / float(r) + 3)
        usual_ratios.append(relative_error(usual_root(a, b, time), r) / bound)
        start = kind(float(a) * 10**rng.uniform(-4, 1))
        step_errors.append(relative_error(growth_step(a, b, start, time),
                                          reference_step(a, b, start, time)) / u)
        tiny = kind(0.99 * u * float(a)**2 / 8 / float(b))
        assert usual_root(a, b, tiny) == 0 and new_root(a, b, tiny) > 0
    worst_new[kind] = max(new_errors)
    worst_usual[kind] = max(usual_ratios)
    worst_step[kind] = max(step_errors)
    assert worst_new[kind] <= 5.001
    assert 0.3 < worst_usual[kind] <= 1.001
    assert worst_step[kind] <= 6.001

# The usual root gives only multiples of half the spacing at A
A32, B32 = np.float32(A), np.float32(B)
u32, u64 = ROUNDOFF[np.float32], ROUNDOFF[np.float64]
quantum = float(np.spacing(A32)) / 2
for time in np.linspace(0.1, 1000, 500):
    count = float(usual_root(A32, B32, np.float32(time))) / quantum
    assert count == round(count)

# Order of the thickness below which the linear law beats the usual root
crossover = np.sqrt(u32) * float(A)
mean_errors = {}
for factor in (0.1, 10.0):
    linear_errors, root_errors = [], []
    for aim in factor * crossover * np.linspace(0.99, 1.01, 200):
        time = np.float32((aim * aim + A * aim) / B)
        r = reference_root(A32, B32, time)
        linear_errors.append(relative_error(B32 * time / A32, r))
        root_errors.append(relative_error(usual_root(A32, B32, time), r))
    mean_errors[factor] = (np.mean(linear_errors), np.mean(root_errors))
assert mean_errors[0.1][0] < mean_errors[0.1][1]
assert mean_errors[10.0][0] > mean_errors[10.0][1]

# One short time step in single precision
x0_32, tau32, dt32 = np.float32(x0), np.float32(tau), np.float32(1e-3)
step_ref = reference_step(A32, B32, x0_32, dt32)
step_usual = usual_root(A32, B32, tau32 + dt32) - x0_32
step_new = new_root(A32, B32, tau32 + dt32) - x0_32
step_direct = growth_step(A32, B32, x0_32, dt32)
difference_errors = []
for dt in np.linspace(0.5e-3, 2e-3, 200).astype(np.float32):
    difference_errors.append(relative_error(
        new_root(A32, B32, tau32 + dt) - x0_32,
        reference_step(A32, B32, x0_32, dt)))
assert max(difference_errors) > 1e-3
assert relative_error(step_direct, step_ref) <= 6.001 * u32

# Effects that the model or its data leave out, for the example's numbers
growth = growth_step(A, B, x0, t)
assert np.isclose(growth, x - x0, rtol=1e-10)
boltzmann_eV = constants.k / constants.e
activation = 2.0                       # eV, rough, for the linear rate B/A
rate_factor = np.exp(activation / boltzmann_eV
                     * (1 / temperature - 1 / (temperature + 1)))
growth_hotter = growth_step(A / rate_factor, B, x0, t)
orientation_ratio = 1.7                # rough ratio of linear rates
growth_slow_face = growth_step(A * orientation_ratio, B, x0, t)
decay = 7.0                            # nm, trial decay length
fast = solve_ivp(lambda time, y: B / (A + 2 * y) + B / A * np.exp(-y / decay),
                 (0, t), [x0], rtol=1e-10, atol=1e-12).y[0, -1]

print(f"A = {A:.0f} nm, B = {B:.0f} nm^2/s, B/A = {B / A:.4f} nm/s")
print(f"x0 = {x0:.1f} nm, t = {t:.0f} s, temperature = {temperature:.2f} K")
print(f"tau = {tau:.2f} s, offset time s = {s:.2f} s")
print(f"A^2 = {A * A:.0f} nm^2, 4Bs = {4 * B * s:.0f} nm^2")
print(f"sqrt(A^2+4Bs) = {np.sqrt(A * A + 4 * B * s):.6f} nm")
print(f"2Bs = {2 * B * s:.0f} nm^2")
print(f"A + sqrt(A^2+4Bs) = {A + np.sqrt(A * A + 4 * B * s):.6f} nm")
print(f"thickness x, new form, double = {x:.8f} nm = {x * 10:.5f} angstrom")
print(f"thickness x, integrated rate law = {x_integrated:.8f} nm")
print(f"linear law Bs/A = {B * s / A:.6f} nm, excess x/A = {x / A:.3e}")
print(f"sensitivity dln(x)/dln(s) = {condition:.6f}")
s32 = np.float32(s)
ref32 = reference_root(A32, B32, s32)
for name, rule in (("usual", usual_root), ("new", new_root)):
    value = rule(A32, B32, s32)
    print(f"example, single, {name}: x = {float(value):.8f} nm, "
          f"relative error = {relative_error(value, ref32):.1e}")
err64 = relative_error(usual_root(A, B, s), reference_root(A, B, s))
print(f"example, double, usual: relative error = {err64:.1e}")
print(f"u single = {u32:.3e}, u double = {u64:.3e}")
print(f"usual bound u(A/x+3): single {u32 * (A / x + 3):.1e}, "
      f"double {u64 * (A / x + 3):.1e}")
print("columns: s (s) | x ref (nm) | usual single (nm) | new single (nm)"
      " | rel. errors: usual single, new single, usual double")
for power in range(-3, 6):
    time = np.float64(10.0**power)
    time32 = np.float32(time)
    r = reference_root(A32, B32, time32)
    old, new = usual_root(A32, B32, time32), new_root(A32, B32, time32)
    e64 = relative_error(usual_root(A, B, time), reference_root(A, B, time))
    print(f"{time:.0e} | {float(r):.7e} | {float(old):.7e} | {float(new):.7e}"
          f" | {relative_error(old, r):.1e}, {relative_error(new, r):.1e},"
          f" {e64:.1e}")
for kind, name in ((np.float32, "single"), (np.float64, "double")):
    print(f"random data, {name}: worst new = {worst_new[kind]:.2f} u, "
          f"worst step = {worst_step[kind]:.2f} u, "
          f"worst usual/bound = {worst_usual[kind]:.2f}")
print(f"usual root, single: smallest thickness step = {quantum:.3e} nm")
print(f"usual root surely zero below x = uA/8: single {u32 * A / 8:.2e} nm, "
      f"double {u64 * A / 8:.2e} nm")
print(f"linear law, usual root (single): crossing scale sqrt(u)A = {crossover:.3f} nm")
for factor, (lin, root) in mean_errors.items():
    print(f"at x = {factor * crossover:.3f} nm, mean relative error: "
          f"linear law {lin:.1e}, usual root {root:.1e}")
print(f"time step = {float(dt32) * 1e3:.1f} ms from x0, single precision:")
print(f"  growth, reference = {float(step_ref):.6e} nm")
for name, value in (("difference of usual root and x0", step_usual),
                    ("difference of new form and x0", step_new),
                    ("increment formula", step_direct)):
    print(f"  {name} = {float(value):.6e} nm, "
          f"relative error = {relative_error(value, step_ref):.1e}")
print(f"growth in {t:.0f} s = {growth:.4f} nm")
print(f"1 K hotter (activation {activation:.1f} eV): growth changes by "
      f"{growth_hotter - growth:.4f} nm = {100 * (growth_hotter / growth - 1):.2f} %")
print(f"face with linear rate {orientation_ratio:.1f} times lower: "
      f"growth = {growth_slow_face:.4f} nm")
print(f"trial fast initial growth (decay {decay:.0f} nm): x = {fast:.4f} nm, "
      f"change = {fast - x:.4f} nm")
print(f"diffusion in the oxide: C*/N = {oxidant_ratio:.1e}, D = {D:.2e} nm^2/s, "
      f"x^2/D = {x * x / D:.1e} s")
print("checks complete")
```

Output:

```
A = 2000 nm, B = 25 nm^2/s, B/A = 0.0125 nm/s
x0 = 1.0 nm, t = 120 s, temperature = 1073.15 K
tau = 80.04 s, offset time s = 200.04 s
A^2 = 4000000 nm^2, 4Bs = 20004 nm^2
sqrt(A^2+4Bs) = 2004.994763 nm
2Bs = 10002 nm^2
A + sqrt(A^2+4Bs) = 4004.994763 nm
thickness x, new form, double = 2.49738154 nm = 24.97382 angstrom
thickness x, integrated rate law = 2.49738154 nm
linear law Bs/A = 2.500500 nm, excess x/A = 1.249e-03
sensitivity dln(x)/dln(s) = 0.998754
example, single, usual: x = 2.49737549 nm, relative error = 2.4e-06
example, single, new: x = 2.49738169 nm, relative error = 9.1e-08
example, double, usual: relative error = 3.1e-15
u single = 5.960e-08, u double = 1.110e-16
usual bound u(A/x+3): single 4.8e-05, double 8.9e-14
columns: s (s) | x ref (nm) | usual single (nm) | new single (nm) | rel. errors: usual single, new single, usual double
1e-03 | 1.2500001e-05 | 0.0000000e+00 | 1.2500001e-05 | 1.0e+00, 6.3e-09, 8.2e-10
1e-02 | 1.2499999e-04 | 1.2207031e-04 | 1.2499999e-04 | 2.3e-02, 1.6e-08, 5.1e-11
1e-01 | 1.2499992e-03 | 1.2207031e-03 | 1.2499993e-03 | 2.3e-02, 2.9e-08, 1.6e-11
1e+00 | 1.2499922e-02 | 1.2512207e-02 | 1.2499922e-02 | 9.8e-04, 6.3e-09, 3.8e-12
1e+01 | 1.2499219e-01 | 1.2500000e-01 | 1.2499218e-01 | 6.2e-05, 3.3e-08, 1.3e-13
1e+02 | 1.2492197e+00 | 1.2492065e+00 | 1.2492197e+00 | 1.1e-05, 5.5e-08, 3.1e-14
1e+03 | 1.2422837e+01 | 1.2422852e+01 | 1.2422836e+01 | 1.2e-06, 2.1e-08, 8.3e-16
1e+04 | 1.1803399e+02 | 1.1803394e+02 | 1.1803399e+02 | 4.5e-07, 1.7e-09, 3.4e-16
1e+05 | 8.7082869e+02 | 8.7082874e+02 | 8.7082874e+02 | 4.8e-08, 4.8e-08, 1.1e-16
random data, single: worst new = 2.58 u, worst step = 3.06 u, worst usual/bound = 0.81
random data, double: worst new = 2.70 u, worst step = 3.58 u, worst usual/bound = 0.88
usual root, single: smallest thickness step = 6.104e-05 nm
usual root surely zero below x = uA/8: single 1.49e-05 nm, double 2.78e-14 nm
linear law, usual root (single): crossing scale sqrt(u)A = 0.488 nm
at x = 0.049 nm, mean relative error: linear law 2.4e-05, usual root 3.3e-04
at x = 4.883 nm, mean relative error: linear law 2.4e-03, usual root 3.4e-06
time step = 1.0 ms from x0, single precision:
  growth, reference = 1.248751e-05 nm
  difference of usual root and x0 = 0.000000e+00 nm, relative error = 1.0e+00
  difference of new form and x0 = 1.251698e-05 nm, relative error = 2.4e-03
  increment formula = 1.248751e-05 nm, relative error = 5.5e-08
growth in 120 s = 1.4974 nm
1 K hotter (activation 2.0 eV): growth changes by 0.0304 nm = 2.03 %
face with linear rate 1.7 times lower: growth = 0.8816 nm
trial fast initial growth (decay 7 nm): x = 3.5790 nm, change = 1.0816 nm
diffusion in the oxide: C*/N = 6.8e-04, D = 1.83e+04 nm^2/s, x^2/D = 3.4e-04 s
checks complete
```
